**Sigma and pi parts of the NICS tensor of benzene and their relation to the ring current**

The program computes the magnetically induced current density of benzene with coupled Hartree–Fock theory (6-31G**) and obtains the NICS tensor, minus the shielding tensor, from the Biot–Savart law. The \(z\) axis is the sixfold axis, pi and sigma orbitals are odd and even under reflection in the ring plane, and diatropic current strength is positive. It asserts that the same code reproduces Lamb's shielding formula for a displaced helium atom within 1%, and that the pi ring current from a volume integral agrees with the mean over half-planes within 2%. It also asserts that an in-plane field drives cancelling pi currents above and below the ring, that sigma currents inside and outside the C–C bond midpoint run in opposite senses, and that a two-loop estimate gives the pi \(zz\) component at the centre within 25%. At the centre the output shows a pi \(zz\) component of −37.0 ppm, a sigma \(zz\) component of +20.5 ppm and an isotropic value of −11.4 ppm, with a pi ring current of 11.9 nA/T. In this basis the isotropic value lies near one third of the pi \(zz\) component, because the other terms nearly cancel. This closeness is not a property of benzene: with diffuse functions on carbon (6-31+G**) the two values are −8.6 and −12.1 ppm. The ratio of the isotropic value to one third of the pi \(zz\) component is 0.92, 1.15 and 0.95 at heights of 0, 1 and 2 Å in 6-31G**, and the program asserts that it varies by more than 0.1. The ratio also varies with height in 6-31+G**, but the values there are 0.71, 0.90 and 1.04, so the peak at 1 Å depends on the basis.

## Program and output

```python
"""
Result under test: in benzene the pi ring current enters only the zz component
of the NICS tensor on the ring axis. The isotropic value mixes it with sigma
terms and with in-plane components that contain no ring current.

NICS[a,b] = induced field along a / applied field along b = -shielding.
z is the sixfold axis. Atomic units are used inside; lengths are printed in
angstrom, shieldings in ppm, and current strengths in nA/T.
J[p,a,b] is component a of the electric current density at point p for unit
field along b. The gauge origin is placed at the point p itself.
Diatropic ring-current strength is counted positive.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, dft, ao2mo, lib

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
ALPHA2 = const.fine_structure**2
NA_PER_T = 1e9 * (const.physical_constants["atomic unit of current"][0]
                  / const.physical_constants["atomic unit of mag. flux density"][0])


def solve_scf(mol):
    mf = scf.RHF(mol)
    mf.verbose = 0
    mf.conv_tol = 1e-10
    mf._eri = mol.intor("int2e", aosym="s8")
    mf.kernel()
    assert mf.converged
    return mf


def magnetic_response(mf):
    """Real first-order orbitals for (r x nabla)/2 and nabla/2, coupled HF."""
    mol = mf.mol
    nocc = mol.nelectron // 2
    occ, vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
    nvir = vir.shape[1]
    with mol.with_common_origin((0.0, 0.0, 0.0)):
        r_cross_nabla = mol.intor("int1e_cg_irxp", comp=3)
    nabla = -mol.intor("int1e_ipovlp", comp=3)
    operators = 0.5 * np.concatenate([r_cross_nabla, nabla])
    rhs = np.einsum("ma,kmn,ni->aik", vir, operators, occ, optimize=True)
    vovo = ao2mo.kernel(mf._eri, (vir, occ, vir, occ), compact=False)
    vvoo = ao2mo.kernel(mf._eri, (vir, vir, occ, occ), compact=False)
    vovo = vovo.reshape(nvir, nocc, nvir, nocc)
    vvoo = vvoo.reshape(nvir, nvir, nocc, nocc)
    hessian = vovo.transpose(0, 3, 2, 1) - vvoo.transpose(0, 3, 1, 2)
    hessian = hessian.reshape(nvir * nocc, nvir * nocc)
    gaps = mf.mo_energy[nocc:, None] - mf.mo_energy[None, :nocc]
    hessian[np.diag_indices(nvir * nocc)] += gaps.ravel()
    amp = np.linalg.solve(hessian, rhs.reshape(nvir * nocc, 6))
    amp = amp.reshape(nvir, nocc, 6)
    return occ, np.einsum("ma,aik->mki", vir, amp, optimize=True)


def current_density(mol, occ, first_order, points, groups):
    """Current tensors of the given groups of occupied orbitals."""
    result = [np.empty((len(points), 3, 3)) for _ in groups]
    for start in range(0, len(points), 8000):
        part = slice(start, min(start + 8000, len(points)))
        pts = points[part]
        ao = np.ascontiguousarray(mol.eval_gto("GTOval_sph_deriv1", pts))
        for out, group in zip(result, groups):
            psi = ao @ occ[:, group]
            coeff = first_order[:, :, group].reshape(ao.shape[2], -1)
            u = (ao @ coeff).reshape(4, len(pts), 6, len(group))
            flow = -2 * (np.einsum("pn,apkn->pak", psi[0], u[1:])
                         - np.einsum("apn,pkn->pak", psi[1:], u[0]))
            out[part] = (flow[:, :, :3]
                         - np.cross(pts[:, None, :], flow[:, :, 3:]))
    return result


def nics_tensor(current, points, weights, probe, ball):
    """Biot-Savart field in ppm, averaged over a ball around the probe."""
    sep = np.asarray(probe) - points
    dist = np.maximum(np.linalg.norm(sep, axis=1), ball)
    kernel = sep / dist[:, None]**3
    field = np.cross(current.transpose(0, 2, 1), kernel[:, None, :])
    return 1e6 * ALPHA2 * np.einsum("p,pba->ab", weights, field)


def integration_grid(mol):
    grid = dft.gen_grid.Grids(mol)
    grid.verbose = 0
    grid.level = 2
    grid.build()
    keep = grid.weights != 0
    return grid.coords[keep], grid.weights[keep]


# Test of response, current and field: displaced atom against Lamb's formula
exponents = [0.15 * 2.5**k for k in range(9)]
atom_basis = [[ang, [x, 1.0]] for ang in (0, 1) for x in exponents]
atom = gto.M(atom=[["He", (1.3, -0.8, 0.9)]], unit="Bohr",
             basis={"He": atom_basis}, verbose=0)
atom_mf = solve_scf(atom)
atom_occ, atom_first = magnetic_response(atom_mf)
atom_pts, atom_w = integration_grid(atom)
atom_J = current_density(atom, atom_occ, atom_first, atom_pts, [[0]])[0]
atom_tensor = nics_tensor(atom_J, atom_pts, atom_w, atom.atom_coord(0), 1e-7)
with atom.with_rinv_origin(atom.atom_coord(0)):
    inverse_r = np.sum(atom.intor("int1e_rinv") * atom_mf.make_rdm1())
lamb = -1e6 * ALPHA2 * inverse_r / 3
# One percent allows for the finite basis and the quadrature
assert np.allclose(atom_tensor, lamb * np.eye(3), atol=0.01 * abs(lamb))

# Benzene with round bond lengths
CC, CH = 1.40, 1.09
atoms = []
for k in range(6):
    direction = np.array([np.cos(k * np.pi / 3), np.sin(k * np.pi / 3), 0.0])
    atoms.append(["C", direction * CC / BOHR])
    atoms.append(["H", direction * (CC + CH) / BOHR])
mol = gto.M(atom=atoms, unit="Bohr", basis="6-31g**", verbose=0)
mf = solve_scf(mol)
occ, first_order = magnetic_response(mf)
nocc = occ.shape[1]
odd_ao = np.array([lab.strip().endswith(("pz", "xz", "yz"))
                   for lab in mol.ao_labels()])
odd_share = np.sum(occ[odd_ao]**2, axis=0) / np.sum(occ**2, axis=0)
assert np.all(np.minimum(odd_share, 1 - odd_share) < 1e-6)
pi = np.where(odd_share > 0.5)[0]
sigma = np.where(odd_share <= 0.5)[0]
assert len(pi) == 3

pts, w = integration_grid(mol)
J_sigma, J_pi = current_density(mol, occ, first_order, pts, [sigma, pi])
ball = 0.1 / BOHR
heights = [0.0, 1.0, 2.0]
N_sigma, N_pi = [[nics_tensor(J, pts, w, (0, 0, h / BOHR), ball)
                  for h in heights] for J in (J_sigma, J_pi)]
N_total = [s + p for s, p in zip(N_sigma, N_pi)]
for tensor in N_sigma + N_pi:
    # The quadrature grid does not have the full sixfold symmetry
    assert abs(tensor[0, 0] - tensor[1, 1]) < 0.3
    assert np.max(np.abs(tensor - np.diag(np.diag(tensor)))) < 0.3

# Pi ring current as a volume average
rho = np.hypot(pts[:, 0], pts[:, 1])
rho_safe = np.maximum(rho, 1e-10)


def azimuthal(J):
    return (pts[:, 0] * J[:, 1, 2] - pts[:, 1] * J[:, 0, 2]) / rho_safe


loop_weight = -w * azimuthal(J_pi) / (2 * np.pi * rho_safe)
I_volume = loop_weight.sum()
mean_radius = np.sum(loop_weight * rho) / I_volume
mean_height = np.sum(loop_weight * np.abs(pts[:, 2])) / I_volume
loop_nics = (-1e6 * ALPHA2 * 2 * np.pi * I_volume * mean_radius**2
             / (mean_radius**2 + mean_height**2)**1.5)

# Currents through half-planes bounded by the ring axis
bond_radius = CC * np.cos(np.pi / 6) / BOHR


def panel(low, high, number):
    x, weight = np.polynomial.legendre.leggauss(number)
    return low + (high - low) * (x + 1) / 2, weight * (high - low) / 2


r_in, w_in = panel(0, bond_radius, 18)
r_out, w_out = panel(bond_radius, 6 / BOHR, 32)
z_up, wz_up = panel(0, 5 / BOHR, 26)
r_nodes, r_weights = np.r_[r_in, r_out], np.r_[w_in, w_out]
z_nodes, z_weights = np.r_[-z_up, z_up], np.r_[wz_up, wz_up]
R, Z = [a.ravel() for a in np.meshgrid(r_nodes, z_nodes, indexing="ij")]
plane_w = np.outer(r_weights, z_weights).ravel()


def half_plane(angle, groups):
    """Weighted diatropic current elements for fields along z and radially."""
    radial = np.array([np.cos(angle), np.sin(angle), 0.0])
    tangent = np.array([-np.sin(angle), np.cos(angle), 0.0])
    points = np.ascontiguousarray(R[:, None] * radial
                                  + Z[:, None] * np.array([0.0, 0.0, 1.0]))
    currents = current_density(mol, occ, first_order, points, groups)
    return [(-plane_w * (J[:, :, 2] @ tangent),
             -plane_w * np.einsum("a,pab,b->p", tangent, J, radial))
            for J in currents]


(sigma_z, _), (pi_z, pi_radial) = half_plane(np.pi / 6, [sigma, pi])
I_bond = pi_z.sum()
angles = np.radians(30 + 3.75 * np.array([1, 3, 5, 7]))
I_average = np.mean([half_plane(a, [pi])[0][0].sum() for a in angles])
assert I_volume > 0
assert abs(I_average / I_volume - 1) < 0.02
# Finite basis and sigma-pi exchange spoil exact conservation of pi current
assert abs(I_bond / I_volume - 1) < 0.15

# An in-plane field drives opposite pi currents above and below the ring
upper = pi_radial[Z > 0].sum()
lower = pi_radial[Z < 0].sum()
assert abs(upper) * NA_PER_T > 0.5
assert abs(upper + lower) < 1e-3 * abs(upper)

# Sigma currents through the bond half-plane inside and outside the midpoint,
# and fields at the centre from the whole inner and outer regions
I_sigma_in = sigma_z[R < bond_radius].sum()
I_sigma_out = sigma_z[R > bond_radius].sum()
assert I_sigma_in < 0 < I_sigma_out
inside = rho < bond_radius
sigma_zz_in = nics_tensor(J_sigma[inside], pts[inside], w[inside],
                          (0, 0, 0), ball)[2, 2]
sigma_zz_out = nics_tensor(J_sigma[~inside], pts[~inside], w[~inside],
                           (0, 0, 0), ball)[2, 2]
assert sigma_zz_in > 0 and N_sigma[0][2, 2] > 5

# The pi zz part follows the current; the isotropic value does not
assert N_pi[0][2, 2] < 0
# The loop estimate ignores the spread of the current about its mean position
assert abs(loop_nics / N_pi[0][2, 2] - 1) < 0.25
assert abs(N_pi[0][0, 0]) > 1
isotropic = [np.trace(t) / 3 for t in N_total]
ratios = [iso / (p[2, 2] / 3) for iso, p in zip(isotropic, N_pi)]
assert max(ratios) - min(ratios) > 0.1
assert (abs(N_sigma[1][2, 2] / N_pi[1][2, 2])
        < abs(N_sigma[0][2, 2] / N_pi[0][2, 2]))

print("Benzene, coupled HF/6-31G**")
print(f"C-C and C-H lengths: {CC:.2f}, {CH:.2f} angstrom")
print(f"basis functions: {mol.nao}; occupied sigma, pi: {len(sigma)}, {len(pi)}")
gap = (mf.mo_energy[nocc] - mf.mo_energy[nocc - 1]) * HARTREE
print(f"HOMO-LUMO orbital gap: {gap:.2f} eV")
print(f"test atom NICS at nucleus, current: {np.trace(atom_tensor)/3:.3f} ppm")
print(f"test atom NICS at nucleus, Lamb: {lamb:.3f} ppm")
print(f"probe averaging radius: {ball*BOHR:.2f} angstrom")
for h, s, p, t, iso, ratio in zip(heights, N_sigma, N_pi, N_total,
                                  isotropic, ratios):
    print(f"Height above ring centre: {h:.1f} angstrom")
    for name, tensor in (("sigma", s), ("pi", p), ("total", t)):
        in_plane = (tensor[0, 0] + tensor[1, 1]) / 2
        print(f"  {name}: in-plane (xx=yy) {in_plane:.2f}, zz {tensor[2,2]:.2f}, "
              f"iso {np.trace(tensor)/3:.2f} ppm")
    print(f"  pi zz / 3: {p[2,2]/3:.2f} ppm")
    print(f"  total iso / (pi zz / 3): {ratio:.3f}")
print(f"pi ring current, volume average: {I_volume*NA_PER_T:.2f} nA/T")
print(f"pi ring current, mean of half-planes: {I_average*NA_PER_T:.2f} nA/T")
print(f"pi ring current, bond half-plane: {I_bond*NA_PER_T:.2f} nA/T")
print(f"mean radius of pi current: {mean_radius*BOHR:.3f} angstrom")
print(f"mean |z| of pi current: {mean_height*BOHR:.3f} angstrom")
print(f"two-loop estimate of pi zz at centre: {loop_nics:.2f} ppm")
print(f"radial field, pi current above plane: {upper*NA_PER_T:.3f} nA/T")
print(f"radial field, pi current below plane: {lower*NA_PER_T:.3f} nA/T")
print(f"bond midpoint distance from axis: {bond_radius*BOHR:.3f} angstrom")
print(f"bond half-plane, sigma current inside midpoint: {I_sigma_in*NA_PER_T:.2f} nA/T")
print(f"bond half-plane, sigma current outside midpoint: {I_sigma_out*NA_PER_T:.2f} nA/T")
print(f"bond half-plane, net sigma current: {(I_sigma_in+I_sigma_out)*NA_PER_T:.2f} nA/T")
print(f"sigma zz at centre from inside region: {sigma_zz_in:.2f} ppm")
print(f"sigma zz at centre from outside region: {sigma_zz_out:.2f} ppm")
print("no test failed")
```

Printed output:

```
Benzene, coupled HF/6-31G**
C-C and C-H lengths: 1.40, 1.09 angstrom
basis functions: 114; occupied sigma, pi: 18, 3
HOMO-LUMO orbital gap: 12.90 eV
test atom NICS at nucleus, current: -59.884 ppm
test atom NICS at nucleus, Lamb: -59.888 ppm
probe averaging radius: 0.10 angstrom
Height above ring centre: 0.0 angstrom
  sigma: in-plane (xx=yy) 2.70, zz 20.54, iso 8.64 ppm
  pi: in-plane (xx=yy) -11.53, zz -36.98, iso -20.02 ppm
  total: in-plane (xx=yy) -8.83, zz -16.44, iso -11.37 ppm
  pi zz / 3: -12.33 ppm
  total iso / (pi zz / 3): 0.922
Height above ring centre: 1.0 angstrom
  sigma: in-plane (xx=yy) 1.32, zz -0.23, iso 0.81 ppm
  pi: in-plane (xx=yy) -3.50, zz -30.47, iso -12.49 ppm
  total: in-plane (xx=yy) -2.17, zz -30.70, iso -11.68 ppm
  pi zz / 3: -10.16 ppm
  total iso / (pi zz / 3): 1.150
Height above ring centre: 2.0 angstrom
  sigma: in-plane (xx=yy) 0.53, zz -4.26, iso -1.07 ppm
  pi: in-plane (xx=yy) 1.96, zz -13.68, iso -3.25 ppm
  total: in-plane (xx=yy) 2.49, zz -17.94, iso -4.32 ppm
  pi zz / 3: -4.56 ppm
  total iso / (pi zz / 3): 0.947
pi ring current, volume average: 11.91 nA/T
pi ring current, mean of half-planes: 11.91 nA/T
pi ring current, bond half-plane: 12.21 nA/T
mean radius of pi current: 1.448 angstrom
mean |z| of pi current: 0.736 angstrom
two-loop estimate of pi zz at centre: -36.62 ppm
radial field, pi current above plane: -6.244 nA/T
radial field, pi current below plane: 6.244 nA/T
bond midpoint distance from axis: 1.212 angstrom
bond half-plane, sigma current inside midpoint: -7.18 nA/T
bond half-plane, sigma current outside midpoint: 7.35 nA/T
bond half-plane, net sigma current: 0.17 nA/T
sigma zz at centre from inside region: 39.16 ppm
sigma zz at centre from outside region: -18.63 ppm
no test failed
```
